\section*{Equal conductance and capacitance-slope peaks in strongly inverted MOS capacitors}

\section{The circuit and its conductance}

\textbf{Q.} I am told that in strong inversion the curves of $G/\omega$ and $-\omega\,dC/d\omega$ peak at the same frequency and reach the same height. One is a loss and the other is the slope of a capacitance. Before any algebra, what are $G$ and $C$, and which circuit do you have in mind?

\textbf{A.} All quantities are per unit gate area. With time dependence $e^{j\omega t}$, the measured admittance is $Y=G+j\omega C$, with $G$ and $C$ real. I take a p-type substrate, so the minority carriers are electrons. The dc state is equilibrium and the ac signal is small.

In strong inversion the electrons form a dense sheet at the surface, which acts as a circuit node. Let $C_1$ be the capacitance from gate to sheet. Below the sheet lies the depletion layer, with capacitance $C_D$ to the bulk. Electrons must also be supplied to the sheet, by generation in the depletion layer or by diffusion from the bulk. That supply is a conductance $G_I$ from sheet to bulk, in parallel with $C_D$.

\textbf{Q.} Is $C_1$ simply the oxide capacitance $C_{ox}$?

\textbf{A.} In the ideal limit, yes. A real inversion layer has a finite capacitance $C_s$ in series with the oxide, so
\begin{equation}
C_1=\frac{C_{ox}C_s}{C_{ox}+C_s},
\end{equation}
which tends to $C_{ox}$ when $C_s\gg C_{ox}$.

\textbf{Q.} Why should generation act as a frequency-independent conductance? The carrier densities vary with depth and with the signal.

\textbf{A.} Take midgap traps with equal electron and hole lifetimes $\tau$. The net recombination rate is
\begin{equation}
U=\frac{np-n_i^2}{\tau(n+p+2n_i)} .
\end{equation}
Let the ac signal split the quasi-Fermi levels by $q\,\delta V$. Then $np=n_i^2e^{q\delta V/kT}$, and the numerator is $n_i^2\,q\,\delta V/kT$ to first order. It vanishes at equilibrium, so changes in the denominator enter only at second order. Both carrier types move easily along their own paths, so $\delta V$ is nearly uniform across the depletion layer. Integrating $q\,\delta U$ over depth and dividing by $\delta V$ gives
\begin{equation}
G_{gr}=\frac{q^2}{kT}\int\frac{n_i^2}{\tau(n+p+2n_i)}\,dx .
\end{equation}
No frequency appears, provided that charge storage on the bulk traps is negligible.

The integrand is concentrated near the plane $n=p$, where the field is $F_i$. Put $n=n_ie^u$ and $p=n_ie^{-u}$, so that $n+p+2n_i=2n_i(1+\cosh u)$. With the field taken as constant there, $dx=(kT/qF_i)\,du$ in magnitude. Since $1+\cosh u=2\cosh^2(u/2)$,
\begin{equation}
\int_{-\infty}^{\infty}\frac{du}{2(1+\cosh u)}
=\left[\tfrac12\tanh\frac u2\right]_{-\infty}^{\infty}=1,
\qquad
G_{gr}\simeq\frac{q n_i}{\tau F_i}.
\end{equation}

\textbf{Q.} And diffusion from the bulk? Diffusion normally brings in a square root of frequency.

\textbf{A.} It does. The excess electron density obeys $D_n\,\delta n''=(1/\tau+j\omega)\,\delta n$. It equals $n_0q\,\delta V/kT$ at the depletion edge, where $n_0$ is the bulk electron density, and decays into a thick substrate. With depth measured into the bulk, the current $-qD_n\,\delta n'$ at the edge, divided by $\delta V$, is
\begin{equation}
\frac{q^2n_0}{kT}\sqrt{\frac{D_n}{\tau}}\,\sqrt{1+j\omega\tau}
\;\longrightarrow\;
G_{diff}=\frac{q^2n_0}{kT}\sqrt{\frac{D_n}{\tau}}
\quad(\omega\tau\ll1).
\end{equation}
Under that condition $G_I=G_{gr}+G_{diff}$ is a constant.

\section{From the circuit to the two curves}

\textbf{Q.} Then derive the admittance without skipping the intermediate voltage.

\textbf{A.} Let the gate signal be $v$ and the sheet potential $v_n$, both relative to the bulk. Current conservation at the sheet reads
\begin{equation}
j\omega C_1(v-v_n)=(G_I+j\omega C_D)v_n ,
\end{equation}
so
\begin{equation}
v_n=\frac{j\omega C_1}{G_I+j\omega(C_1+C_D)}\,v .
\end{equation}
The gate current is $j\omega C_1(v-v_n)$. Dividing by $v$,
\begin{equation}
Y=\frac{j\omega C_1(G_I+j\omega C_D)}{G_I+j\omega(C_1+C_D)} .
\end{equation}
Now define
\begin{equation}
\omega_m=\frac{G_I}{C_1+C_D},\qquad x=\frac{\omega}{\omega_m},\qquad
C_{hf}=\frac{C_1C_D}{C_1+C_D}.
\end{equation}
Divide $Y$ by $j\omega$, and then numerator and denominator by $G_I$. Because $\omega C_1C_D/G_I=xC_{hf}$,
\begin{equation}
\frac{Y}{j\omega}=\frac{C_1+jxC_{hf}}{1+jx}
=C_{hf}+\frac{\Delta C}{1+jx},
\end{equation}
with
\begin{equation}
\Delta C=C_1-C_{hf}=\frac{C_1^2}{C_1+C_D}.
\end{equation}

\textbf{Q.} Why call $\omega_m$ the transition frequency? So far it is only a convenient scale.

\textbf{A.} Since $Y/(j\omega)=C-jG/\omega$ and $1/(1+jx)=(1-jx)/(1+x^2)$, the two parts are
\begin{equation}
C=C_{hf}+\frac{\Delta C}{1+x^2},\qquad
\frac G\omega=\Delta C\,\frac{x}{1+x^2}.
\label{eq:parts}
\end{equation}
At low frequency the sheet charge follows the signal and $C\to C_1$. At high frequency it is frozen and $C\to C_{hf}$. At $x=1$ the capacitance is midway between the two. Equivalently, $1/\omega_m$ is the time constant with which the sheet discharges through $G_I$ with the gate held at ac ground, when $C_1$ and $C_D$ act in parallel.

\textbf{Q.} Now the slope. I want to see where its sign and its factor of two come from.

\textbf{A.} Because $x$ is proportional to $\omega$, $\omega\,d/d\omega=x\,d/dx$. The constant $C_{hf}$ drops out, and the derivative of $(1+x^2)^{-1}$ is $-2x/(1+x^2)^2$. Therefore
\begin{equation}
-\omega\frac{dC}{d\omega}
=\Delta C\,\frac{2x^2}{(1+x^2)^2}
=\frac{2}{\Delta C}\left(\frac G\omega\right)^2 .
\label{eq:square}
\end{equation}
The minus sign makes the curve positive, since $C$ falls with frequency. The two comes from differentiating $x^2$.

\textbf{Q.} A square need not have the same height as the quantity squared.

\textbf{A.} It has the same height here because of the value at the maximum. Differentiating the loss,
\begin{equation}
\frac{d}{dx}\frac{x}{1+x^2}=\frac{1-x^2}{(1+x^2)^2},
\end{equation}
which is positive for $x<1$ and negative for $x>1$. So $G/\omega$ has a single maximum, at $x=1$, of height $\Delta C/2$. The slope curve is an increasing function of the positive quantity $G/\omega$, by Eq.~(\ref{eq:square}), so its single maximum is at the same place. Its height is $(2/\Delta C)(\Delta C/2)^2=\Delta C/2$. Hence
\begin{equation}
\left.\frac G\omega\right|_{\omega_m}
=\left.-\omega\frac{dC}{d\omega}\right|_{\omega_m}
=P=\frac{C_1^2}{2(C_1+C_D)} .
\label{eq:peak}
\end{equation}

\textbf{Q.} Are the curves equal anywhere else?

\textbf{A.} Not at any finite nonzero frequency. Their ratio is
\begin{equation}
\frac{-\omega\,dC/d\omega}{G/\omega}
=\frac{2x}{1+x^2}=1-\frac{(1-x)^2}{1+x^2},
\label{eq:ratio}
\end{equation}
which is below one except at $x=1$. The slope curve touches the loss curve from below at the common peak. Far from it, the loss falls as $x$ on the low side and $1/x$ on the high side, while the slope falls as $x^2$ and $1/x^2$.

\section{A silicon example}

\textbf{Q.} Put in numbers, and say how you would know that the circuit itself is right.

\textbf{A.} Take a metal gate on 10 nm of SiO$_2$ over p-type silicon with $10^{16}$ acceptors per cm$^3$, at 375 K, with $\tau=0.2\ \mu$s and an oxide field of 1 MV/cm. The band bending is 0.79 V. The usual threshold of strong inversion, $2(kT/q)\ln(N_A/n_i)$ with $n_i=1.58\times10^{12}$ cm$^{-3}$, is 0.57 V.

The oxide gives $C_{ox}=345.3$ nF/cm$^2$ and the inversion layer $C_s=5235$ nF/cm$^2$, so $C_1=323.9$ nF/cm$^2$. The depletion width of 293 nm gives $C_D=35.33$ nF/cm$^2$. For the supply, the integral gives $G_{gr}=46.56\ \mu$S/cm$^2$; the closed form gives 45.46, about 2\% lower. Adding $G_{diff}=13.16\ \mu$S/cm$^2$ to the integral yields $G_I=59.72\ \mu$S/cm$^2$. Then
\begin{align}
\omega_m&=\frac{59.72\times10^{-6}}{(323.9+35.33)\times10^{-9}}
=166\ \mathrm{rad/s},\\
P&=\frac{323.9^2}{2(323.9+35.33)}=146\ \mathrm{nF/cm^2}.
\end{align}
The frequency is 26 Hz. With $C_1$ replaced by $C_{ox}$, the peak would be 157 nF/cm$^2$, about 7\% higher.

To test the circuit, the same capacitor was treated by a one-dimensional small-signal solution of Poisson's equation and both continuity equations, with carrier transport and generation at every depth. The circuit is not an input. Both curves peak at 165.9 rad/s with height 145.3 nF/cm$^2$. Away from the peak they separate: at $x=3$ the loss is 87.2 and the slope 52.3 nF/cm$^2$. Their ratio is 0.60, as Eq.~(\ref{eq:ratio}) requires.

\textbf{Q.} Does everything agree that well?

\textbf{A.} No. The device calculation gives a high-frequency capacitance of 33.3 nF/cm$^2$, whereas the circuit values give $C_{hf}=31.9$, about 4\% lower. Assigning $C_D$ from the depletion width is an approximation. It matters little for $P=\Delta C/2$, because $\Delta C=C_1-C_{hf}$ and $C_{hf}$ is small compared with $C_1$: the error of 1.4 nF/cm$^2$ in $C_{hf}$ changes $\Delta C$ by only about 0.5\%.

\textbf{Q.} What can I extract from a measured peak?

\textbf{A.} Equation~(\ref{eq:peak}) gives $C_1+C_D=C_1^2/(2P)$. Multiplying by $\omega_m$,
\begin{equation}
G_I=\frac{\omega_mC_1^2}{2P}.
\end{equation}
Here $C_1$ is the low-frequency capacitance, 324.0 nF/cm$^2$ in the device calculation. The result is $59.9\ \mu$S/cm$^2$, within 0.5\% of the sum of the two supply terms. Extracting $C_D$ is less secure, since it is the difference $361-324=37$ nF/cm$^2$. With $C_1$ held fixed, a 1\% error in $P$ shifts it by about 10\%.

\section{Where equality fails}

\textbf{Q.} The real and imaginary parts of any causal response are linked. Does equality then hold for every capacitor?

\textbf{A.} No. Causality does not require a single relaxation time. Consider separate capacitors wired in parallel, with the same $C_1$ and $C_D$ but different $G_I$. Each contributes a slope no larger than its loss, with equality only at its own $\omega_m$. At any one frequency some contributions are therefore strictly smaller, so the total slope lies below the total loss everywhere. Its maximum is lower too. For a log-normal spread with standard deviation 1 in $\ln\omega_m$, the ratio of peak heights is 0.82.

There is also a broad limit. Each contribution has the areas
\begin{align}
\int\frac G\omega\,d\ln\omega&=\Delta C\int_0^\infty\frac{dx}{1+x^2}
=\frac\pi2\Delta C,\\
\int\left(-\omega\frac{dC}{d\omega}\right)d\ln\omega
&=C(0)-C(\infty)=\Delta C .
\end{align}
If the distribution is smooth and much broader than one relaxation curve, each total curve takes the shape of the distribution, scaled by its area. The peak ratio tends to $2/\pi\simeq0.637$. A log-normal spread of standard deviation 20 gives 0.638.

\textbf{Q.} Then lifetime variations under a single gate should spoil the equality.

\textbf{A.} Not if the sheet equalizes its potential sideways. Its charge is the oxide charge $C_{ox}\times1\ \mathrm V=345$ nC/cm$^2$ less the depletion charge of 47 nC/cm$^2$, or 298 nC/cm$^2$. With an assumed low channel mobility of 100 cm$^2$/Vs, the sheet conductance is $\sigma=3\times10^{-5}$ S. A lateral potential difference obeys $\sigma v_n''=[G_I+j\omega(C_1+C_D)]v_n$. At $\omega_m$ the bracket has magnitude $\sqrt2\,G_I=8.4\times10^{-5}$ S/cm$^2$, so the characteristic length is
\begin{equation}
\sqrt{\frac{3\times10^{-5}}{8.4\times10^{-5}}}\ \mathrm{cm}\simeq0.6\ \mathrm{cm}.
\end{equation}
Under a gate 0.5 mm wide the sheet is nearly an equipotential, and local supply conductances add to one average $G_I$.

\textbf{Q.} What about parasitic conduction?

\textbf{A.} A constant leakage $G_L$ in parallel with the whole capacitor adds $G_L/\omega$ to the loss and nothing to $C$. At $\omega_m$ the curves then differ by $G_L/\omega_m$. In the example, a difference of 1\% of the peak needs $G_L=0.01\,\omega_mP\simeq0.24\ \mu$S/cm$^2$. Wafer resistance is harmless here: the power dissipated in it is only about $6\times10^{-6}$ of the capacitor's own loss at the peak.

\textbf{Q.} How close is your example to a capacitor on a probe station?

\textbf{A.} The temperature of 375 K needs a heated chuck, and the field is far below the rough 10 MV/cm at which good thermal oxide breaks down. The lifetime is short for good silicon. If it were 20 $\mu$s, other inputs fixed, $G_{gr}$ would fall by 100 and $G_{diff}$ by 10, giving $G_I\simeq1.8\ \mu$S/cm$^2$ and a transition near 0.8 Hz in this one-dimensional model. Sideways collection under a small gate would then be large; in the example, with a square gate 0.5 mm wide, counting one full diffusion length beyond each edge gives 4\% of $G_I$. That is about twice the true diffusion contribution if the surface outside the gate neither generates nor collects carriers. The classical $C_s$ is equivalent to 0.66 nm of oxide, and a variational estimate that places all electrons in the lowest quantum subband gives a mean depth equivalent to about 0.8 nm. At 375 K only about 30\% of the electrons occupy that subband; self-consistently its mean depth is equivalent to about 0.6 nm, and the mean over all subbands to about 1.6 nm. These are not the same measure of thickness, so their difference does not give the change in $C_1$. Quantum confinement moves the electrons away from the oxide and lowers $C_1$: a self-consistent effective-mass Schr\"odinger--Poisson solution for a (100) surface with a hard wall at the oxide gives about 312 nF/cm$^2$, roughly 4\% below the classical value. The surface electron density is 0.27 of the conduction-band effective density, so Boltzmann statistics are only approximate there; in the classical model Fermi--Dirac statistics lower $C_s$ by about 4\% and $C_1$ by about 0.3\%.

One assumption that can fail in a real p-type device is that the inverted sheet ends at the gate edge, because positive oxide charge can invert the surface outside. Suppose that this adds an outer area equal to the gate area, at the same potential and with the same $G_I$ and $C_D$ per area. Both elements double:
\begin{align}
\omega_m&=\frac{2(59.72\times10^{-6})}{(323.9+70.7)\times10^{-9}}
\simeq303\ \mathrm{rad/s},\\
P&=\frac{323.9^2}{2(323.9+70.7)}\simeq133\ \mathrm{nF/cm^2}.
\end{align}
The transition frequency rises by about 80\% and the peak falls by 9\%, yet the two peaks remain equal. If the outer sheet extends so far that its potential varies, it becomes a distributed line and the single-relaxation derivation no longer applies.

\textbf{Q.} So if I measure equal peaks, have I proved that minority carriers are responding?

\textbf{A.} No. Equations~(\ref{eq:parts}) and (\ref{eq:square}) hold for any single relaxation, whatever its origin. Among parallel sums of such relaxations, exactly equal peaks imply one relaxation time, but equality within measurement error does not: two equal relaxations a factor of 1000 apart give a peak ratio of 0.998, and a log-normal spread of standard deviation 0.1 gives 0.995. The shape of the curves over a wide frequency range must also be checked. Identifying it with minority-carrier supply needs further evidence: a low-frequency capacitance near $C_{ox}$, and a $G_I$ whose temperature dependence fits generation through $n_i$ or diffusion through $n_0\simeq n_i^2/N_A$. The remaining values for the example are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Temperature: 375 K
Oxide thickness: 10 nm
Oxide field: 1 MV/cm
Acceptor density: 1e+16 cm^-3
Carrier lifetime: 0.2 us
Electron mobility (rough): 700 cm2/Vs
Hole mobility (rough): 300 cm2/Vs
Thermal voltage: 32.31 mV
Intrinsic density: 1.58e+12 cm^-3
Bulk minority density n0: 2.495e+08 cm^-3
Surface band bending: 0.7917 V
Depletion width: 293.2 nm
Field at n = p: 0.02784 MV/cm
Oxide capacitance: 345.3 nF/cm2
Inversion capacitance C_s: 5235 nF/cm2
C1: 323.9 nF/cm2
C_D: 35.33 nF/cm2
G_gr, integral: 46.56 uS/cm2
G_gr, closed form: 45.46 uS/cm2
Electron diffusion length: 21.27 um
G_diff: 13.16 uS/cm2
G_I: 59.72 uS/cm2
Circuit omega_m: 166.2 rad/s
Circuit frequency omega_m/(2 pi): 26.46 Hz
Circuit common peak: 146 nF/cm2
Peak if C1 = C_ox: 156.6 nF/cm2
Device peak of G/omega: 145.32 nF/cm2
Device peak of -omega dC/domega: 145.32 nF/cm2
Device omega at G/omega peak: 165.89 rad/s
Device omega at slope peak: 165.89 rad/s
Device low-frequency C: 324 nF/cm2
Device high-frequency C: 33.31 nF/cm2
G_I extracted from device peak: 59.9 uS/cm2
Device: omega/omega_m, G/omega, -omega dC/domega (nF/cm2)
   0.1    28.781     5.700
   0.3    80.004    44.043
   1.0   145.325   145.322
   3.0    87.186    52.307
  10.0    28.774     5.697
Peak ratio slope/loss, log-normal sigma 1: 0.8171
Peak ratio slope/loss, log-normal sigma 20: 0.6379
omega_m times lifetime: 3.318e-05
Surface electron density / Nc: 0.2726
Inversion layer as oxide, classical: 0.66 nm
Inversion layer as oxide, ground subband: 0.783 nm
log10 oxide tunnelling probability: -45.3
Wafer-resistance loss / peak: 6.3e-06
Interface-trap C / C_s at 1e11 cm^-2 eV^-1: 0.0031
Edge collection / G_I, 0.5 mm gate: 0.037
\end{verbatim}
